Dear colleague,

To continue the tracks of an ion and its recoil beyond a collision, you need for each a direction and a point through which its straight outgoing path passes. The problems below give both, first for a general repulsive potential and then for silicon on silicon at 100 eV.

My premises are these. The ion, of mass M₁, and the target atom, of mass M₂ = A M₁, are classical, nonrelativistic point particles. No third body acts on them, the target is not bound to its site, and no energy goes to electrons. They repel through a smooth central potential V(r), with V > 0 and V′ = dV/dr < 0. The potential grows without bound as r → 0. At large r both V and rV′ fall at least as fast as r⁻ⁿ for some n > 1.

Take the collision to lie in the xy plane. The target is initially at rest at the origin, which I call its site. The ion comes from x = −∞ along the line y = p > 0, with speed v and energy E = M₁v²/2. The target plane is x = 0. Set your clock so that an undeflected ion would cross this plane at t = 0. Polar angles are counted counterclockwise from the +x axis, and the cross product of two vectors in the plane stands for its z component.

An asymptote is the uniform straight motion that a particle approaches as t → −∞ or t → +∞. These motions exist because the force falls at least as fast as |t|^(−n−1), so that the departure from uniform motion vanishes at least as fast as |t|^(1−n). I say that the ion's outgoing asymptote starts where it crosses the line y = p, and that the recoil's starts where it crosses the line y = 0.

Problem 1. Separate off the centre of mass, and find the distance of closest approach r₀ and the deflection Θ of the relative motion.

Solution. Call the position vectors of ion and target R₁ and R₂, and put D = R₁ − R₂, with length r and polar angle φ. No external force acts, so the centre of mass C keeps the uniform motion that it had before the collision:

C = (vt, p)/(1 + A),
R₁ = C + A D/(1 + A),
R₂ = C − D/(1 + A).   (1)

The vector D moves in the potential V like a particle of reduced mass μ = M₁A/(1 + A). Its energy is Ec = μv²/2 = AE/(1 + A), and its angular momentum is −μvp. The conservation of these two quantities gives

dr/dt = ±v g(r),   dφ/dt = −vp/r²,
g(r) = √(1 − V(r)/Ec − p²/r²).   (2)

The function g² rises monotonically from −∞ to 1, with positive slope. It therefore has a single zero, which is simple, and this is r₀. Since V(r₀) > 0, you have r₀ > p.

The angle φ starts at π and ends at Θ. By (2), the inward and the outward branch each lower it by the integral of p/(r²g) over r. Hence

Θ = π − 2·p·J,   J = ∫[r₀, ∞] dr/(r² g),   (3)

where the square brackets hold the limits of integration. As J is positive, Θ < π. For r > r₀ you have V(r) < V(r₀), and so g² > p²(1/r₀² − 1/r²). Putting this lower bound in place of g² would make the product pJ equal to π/2; the true value is smaller, and Θ > 0.

Problem 2. At what time t₀ do the two particles come closest?

Solution. By (2), the time T(r) needed to go from r₀ to r, or from r to r₀, obeys vT(r) = ∫[r₀, r] dr/g. This grows without bound with r, so compare it with free flight at the same impact parameter, for which g is replaced by

g₀(r) = √(1 − p²/r²).

The function g₀ is real on the whole range because r₀ > p, and 1/g₀ is the derivative of √(r² − p²). Adding and subtracting it under the integral gives

vT(r) = √(r² − p²) − √(r₀² − p²) + ∫[r₀, r] (1/g − 1/g₀) dr.

Collect the terms that stay finite as r → ∞ in the time integral

τ = √(r₀² − p²) − ∫[r₀, ∞] (1/g − 1/g₀) dr,   (4)

which has the dimension of a length. At the lower limit the integrand has an integrable inverse square root, since the zero of g² is simple. For the upper limit, write

1/g − 1/g₀ = (V/Ec)/[g g₀ (g + g₀)],

which behaves as V/(2Ec) at large r. The integral thus converges under the premise n > 1, whereas for an unscreened Coulomb potential it would diverge logarithmically. With (4),

vT(r) → √(r² − p²) − τ   as r → ∞,   (5)

in the sense that the difference of the two sides vanishes.

Far out on the incoming branch, D approaches (vt, p), so that √(r² − p²) approaches −vt. There T = t₀ − t, and (5) becomes v(t₀ − t) = −vt − τ. The answer is

t₀ = −τ/v.

For positive τ, closest approach comes a time τ/v before the undeflected ion would have reached the target plane.

Problem 3. Find the outgoing asymptote of D, with its dependence on time, and its crossing with the incoming one.

Solution. Introduce the perpendicular unit vectors u = (cos Θ, sin Θ) and w = (−sin Θ, cos Θ). The final relative velocity is vu. The angular momentum keeps the value −μvp, and w × u = −1, so the component of the outgoing asymptote along w is p. Call its component along u s; far from the collision, s approaches √(r² − p²).

On the outgoing branch T = t − t₀ = t + τ/v, and (5) reads vt + τ = s − τ. The outgoing asymptote is therefore

D = s u + p w,   s = vt + 2τ.   (6)

It meets the incoming line y = p where s sin Θ + p cos Θ = p, that is, where s takes the value

b = p tan(Θ/2).

There its x component is b cos Θ − p sin Θ = −b, because b(1 + cos Θ) = p sin Θ. The two lines thus cross at the corner D = (−b, p).

The two uniform motions pass this corner at different times. The incoming one, (vt, p), reaches it at t = −b/v. The outgoing one leaves it when s = b, at t* = (b − 2τ)/v. The second time exceeds the first by

Δt = 2(b − τ)/v.

You get both asymptotes right if you let D travel to the corner, rest there for Δt, and then leave along u.

Problem 4. Return to the laboratory. Find the directions, the energies and the starting points of the two outgoing asymptotes.

Solution. Insert (6) in (1) and differentiate with respect to time. The final velocities are

v₁ = v (1 + A cos Θ, A sin Θ)/(1 + A),
v₂ = v (1 − cos Θ, −sin Θ)/(1 + A).   (7)

The ion leaves at an angle θ₁ above the beam direction, with 0 < θ₁ < π and tan θ₁ = A sin Θ/(1 + A cos Θ). The recoil leaves at θ₂ = (π − Θ)/2 below it. The recoil carries the energy

E₂ = 4AE sin²(Θ/2)/(1 + A)²,

and the ion keeps E₁ = E − E₂. None of these quantities contains τ.

For the positions, evaluate (1) on the outgoing asymptote at the time t*. Then D = (−b, p) and C = (b − 2τ, p)/(1 + A), so that

R₁ = ((b − 2τ − Ab)/(1 + A), p),
R₂ = (2(b − τ)/(1 + A), 0).

The first point lies on y = p and the second on y = 0, so these are the two starting points. Write them as (−x₁, p) and (x₂, 0). The ion's outgoing asymptote starts a distance

x₁ = [2τ + (A − 1) p tan(Θ/2)]/(1 + A)   (8)

before the target plane, and the recoil's starts a distance

x₂ = 2[p tan(Θ/2) − τ]/(1 + A) = p tan(Θ/2) − x₁   (9)

beyond its site. Both are signed lengths along the beam direction: a negative x₁ puts the ion's starting point behind the target plane.

You can read (9) from the pause of Problem 3. When D reaches the corner, the ion is at (−b, p) and the target at its site. While D rests, both move with the centre of mass, at speed v/(1 + A), and both advance by vΔt/(1 + A). This advance is x₂, and it leaves the ion b − x₂ = x₁ short of the target plane.

Problem 5. Check the sum x₁ + x₂ against the conservation of angular momentum, and determine the sign of x₂.

Solution. Take moments about the site. Before the collision the angular momentum is −M₁vp. Afterwards it is

M₁ (−x₁, p) × v₁ + M₂ (x₂, 0) × v₂
= −M₁v [A (x₁ + x₂) sin Θ + p (1 + A cos Θ)]/(1 + A).

Equating the two gives (x₁ + x₂) sin Θ = p(1 − cos Θ), or x₁ + x₂ = b, in agreement with (9). The conservation law fixes the sum; the time integral decides how it is divided between ion and recoil.

For the sign, follow the recoil alone. The force F on it points along −D. By (2) and (3), this direction turns steadily clockwise, through a total angle π − Θ that is less than π. For any two times t′ < t, therefore, F(t′) × F(t) < 0. The recoil starts from rest at the origin, so integrating Newton's law twice gives

M₂ R₂(t) = ∫[−∞, t] (t − t′) F(t′) dt′.

The torque R₂(t) × F(t) is then an integral of negative contributions, and the recoil ends with a negative angular momentum about its site. By (7) that angular momentum equals −M₂ x₂ v sin Θ/(1 + A). Since sin Θ > 0, you obtain

x₂ > 0,   τ < b,   x₁ < b,   Δt > 0

for every potential that meets the premises.

Problem 6. Express τ through the force, and find what decides its sign. Work out hard spheres and the inverse-square potential as examples.

Solution. Let G be the scalar product of D with dD/dt. Newton's law and the conservation of energy give

dG/dt = |dD/dt|² − rV′/μ = v² − (2·V + rV′)/μ.

On the incoming asymptote G = v²t. On the outgoing one, by (6), G = vs = v²t + 2vτ. So G − v²t changes by 2vτ over the collision, and this change is the time integral of −(2·V + rV′)/μ. The two branches contribute equally, each with dt = dr/(vg). With μv² = 2Ec the result is

τ = −(1/(2Ec)) ∫[r₀, ∞] (2·V + rV′) dr/g.   (10)

For a power law, V proportional to r⁻ⁿ with n > 1, the bracket equals (2 − n)V. Thus τ is positive for n > 2, zero for n = 2 and negative for 1 < n < 2. For the inverse-square potential, (8) and (9) reduce to

x₁ = (A − 1) b/(1 + A),   x₂ = 2b/(1 + A).

In that potential the asymptote of an ion lighter than the target starts before the target plane, and that of a heavier ion starts behind it.

Hard spheres that touch at a separation d > p are not covered by the premise of a smooth potential. They do move freely for r > d and reverse their radial velocity at r = d, so (3) to (9) hold with r₀ = d and g = g₀. Equation (3) gives Θ = π − 2 arcsin(p/d), or p = d cos(Θ/2). Equation (4) gives τ = √(d² − p²) = d sin(Θ/2), which equals b. Hence x₁ = √(d² − p²) and x₂ = 0 for any mass ratio. The ion turns at the point of contact and the recoil leaves from its site, as the geometry of an instantaneous impact requires.

Problem 7. What becomes of the starting points as p → 0, and what do the formulas give for equal masses?

Solution. As p → 0 the angle Θ tends to π, and tan(Θ/2) diverges. By (3), however, b = p cot(pJ), and so

b → 1/J(0),

where J(0) is the integral in (3) taken at p = 0. The time integral also stays finite. At p = 0 itself all motion is along the x axis and no crossing is defined, so I take x₁ and x₂ there to mean the limits of (8) and (9).

For equal masses, A = 1, the results of Problem 4 become

x₁ = τ,   x₂ = b − τ,
θ₁ = Θ/2,   θ₂ = (π − Θ)/2,
E₁ = E cos²(Θ/2),   E₂ = E sin²(Θ/2).   (11)

In a head-on collision of equal masses, (6) gives D = (−vt − 2τ, 0), and (1) then gives R₁ = (−τ, 0) at all times on the outgoing asymptote. The ion hands over its whole energy and comes to rest at x = −τ.

Problem 8. A silicon ion of energy 100 eV strikes a silicon atom at rest. Both have atomic number Z = 14 and mass 28 amu. As a model of their interaction, take the screened Coulomb potential

V(r) = [Z²e²/(4πε₀r)] exp(−r/a),

where e is the elementary charge, ε₀ the vacuum permittivity and a = 0.25 Å an assumed screening length. Find the starting points as functions of p, and give the full outcome for p = 0.5 Å.

Solution. All the numbers from here on belong to this model potential, which meets the premises. You have A = 1, Ec = 50 eV and v = 2.63 × 10⁴ m/s. With ρ = r/a and q = p/a,

g² = 1 − κ exp(−ρ)/ρ − q²/ρ²,
κ = Z²e²/(4πε₀aEc) = 225.8.

Find the zero ρ₀ = r₀/a of this function, and evaluate (3) and (4) by quadrature. The substitution ρ = ρ₀ + z² removes the inverse square root at the lower limit. Equation (11) then supplies the remaining columns, with the first row taken as the limit of Problem 7.

p (Å) | r₀ (Å) | Θ (degrees) | b (Å) | x₁ = τ (Å) | x₂ (Å) | E₂ (eV)
0 | 1.007 | 180.0 | 0.812 | 0.725 | 0.087 | 100.0
0.25 | 1.019 | 144.9 | 0.789 | 0.704 | 0.086 | 90.9
0.50 | 1.058 | 110.6 | 0.722 | 0.641 | 0.081 | 67.6
0.75 | 1.126 | 78.4 | 0.612 | 0.539 | 0.073 | 40.0
1.00 | 1.228 | 50.0 | 0.466 | 0.407 | 0.059 | 17.8
1.50 | 1.557 | 12.8 | 0.168 | 0.146 | 0.022 | 1.2

In every row x₂ is positive, as Problem 5 requires, and smaller than x₁. The length x₁ falls from row to row.

That x₁ is positive at every impact parameter follows from (10). For this potential 2·V + rV′ = (1 − r/a)V, which is negative for r > a. Raising p lowers g² at fixed r and so moves r₀ outward, and the head-on value r₀ = 1.01 Å already exceeds a. The bracket in (10) is therefore negative along every orbit at this energy, and the ion's asymptote starts before the target plane.

For p = 0.5 Å, the first term of (4) is 0.932 Å and the integral is 0.291 Å, leaving τ = 0.641 Å. The separate formula (10) gives 0.641 Å. Closest approach occurs 2.44 fs before the undeflected ion would have crossed the target plane, and the pause at the corner is Δt = 0.619 fs.

The ion leaves with 32.4 eV at θ₁ = 55.3 degrees above the beam direction, on a line that starts x₁ = 0.641 Å before the target plane. The recoil leaves with 67.6 eV at θ₂ = 34.7 degrees below the beam direction, on a line that starts x₂ = 0.081 Å beyond its site.

Problem 9. For the collision at p = 0.5 Å, suppose that you drew the ion's outgoing line from the point (0, p) and the recoil's from its site, both in the correct directions. How far off would the lines be? Place a second silicon atom at rest on the ion's line so drawn, distant enough for the two collisions to be treated as separate, and find the energy that the ion keeps after meeting it.

Solution. Moving a line along x by a given length moves it perpendicular to itself by that length times the sine of its angle to the x axis. The ion's line would be off by x₁ sin θ₁ = 0.527 Å, and the recoil's by x₂ sin θ₂ = 0.046 Å.

On the line drawn from (0, p), the ion would meet the second atom head-on and, by Problem 7, would come to rest. On its true asymptote it approaches that atom with the impact parameter 0.527 Å and the energy 32.4 eV, so that Ec = 16.2 eV for the second collision. With these values, (2) gives a closest approach of 1.276 Å, and (3) gives Θ = 121.4 degrees. By (11), the ion is deflected through 60.7 degrees in the laboratory and travels on with 7.8 eV.